# Why added ligand vapour slows precursor decomposition: verification in Python

```python
# Result under test: for P <-> I + L followed by I -> products, at fixed
# ligand pressure and with k1 << k2 + a (I in steady state), the decay constant is
#   k_eff = k1 / (1 + x),  x = (ligand pressure) / p_star,  p_star = k2 / b,
# so the rate goes as 1/(ligand pressure) only when x >> 1.
# k1: ligand loss (1/s); k2: irreversible reaction of the intermediate I (1/s);
# b: recapture rate per unit ligand pressure (1/(s Torr)); a = b * pressure (1/s).
# Parameters are round values in the rough regime of a phosphine-bearing metal alkyl.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import gammaln

KB = const.k / const.e               # eV/K
TORR = const.torr                    # Pa
A1, E1 = 1e15, 1.5                   # 1/s, eV
A2, E2 = 1e13, 0.8                   # 1/s, eV
K_REC = 1e10                         # nm^3/s, barrierless recapture
T0, P_TOTAL, P_PREC = 500.0, 100.0, 0.01   # K, Torr, Torr


def rates(T):
    density = TORR / (const.k * T) * 1e-27       # molecules per nm^3 at 1 Torr
    return (A1 * np.exp(-E1 / (KB * T)), A2 * np.exp(-E2 / (KB * T)),
            K_REC * density)


def inverse_loss_matrix(k1, a, k2):
    return np.linalg.inv(np.array([[k1, -a], [-k1, a + k2]]))


def slow_rate(k1, a, k2):
    # smallest decay constant, taken from the inverse matrix to keep its digits
    return 1 / np.max(np.linalg.eigvals(inverse_loss_matrix(k1, a, k2)).real)


def steady_rate(k1, a, k2):
    return k1 / (1 + a / k2)


k1, k2, b = rates(T0)
kT = KB * T0
p_star = k2 / b

# Steady-state rate against the exact slow mode of the linear rate equations
for p in [0.0, 0.01, 0.1, p_star, 1.0, 10.0, 30.0]:
    assert abs(slow_rate(k1, b * p, k2) / steady_rate(k1, b * p, k2) - 1) < 1e-5

# Leading error of the steady-state formula
for a in [0.3, 1.0, 4.0]:
    error = slow_rate(0.01, a, 1.0) / steady_rate(0.01, a, 1.0) - 1
    assert abs(error / (-0.01 * a / (a + 1) ** 2) - 1) < 0.05

# Fast ligand loss: the formula fails without ligand and recovers with much ligand
fail_ratio = steady_rate(50.0, 0.0, 1.0) / slow_rate(50.0, 0.0, 1.0)
good_ratio = steady_rate(50.0, 5000.0, 1.0) / slow_rate(50.0, 5000.0, 1.0)
assert fail_ratio > 10 and abs(good_ratio - 1) < 0.02

# Mean lifetime is linear in ligand, also when k1 is not small
for q1, a, q2 in [(k1, b, k2), (2.0, 3.0, 0.7), (50.0, 8.0, 1.0)]:
    lifetime = inverse_loss_matrix(q1, a, q2)[:, 0].sum()
    assert abs(lifetime * q1 * q2 / (q1 + q2 + a) - 1) < 1e-9

# Single molecules with competing random waiting times at 1 Torr of ligand
rng = np.random.default_rng(7)
n_mol = 40000
openings, lifetimes = np.zeros(n_mol), np.zeros(n_mol)
alive = np.arange(n_mol)
while alive.size:
    openings[alive] += 1
    t_recapture = rng.exponential(1 / b, alive.size)
    t_forward = rng.exponential(1 / k2, alive.size)
    lifetimes[alive] += (rng.exponential(1 / k1, alive.size)
                         + np.minimum(t_recapture, t_forward))
    alive = alive[t_recapture < t_forward]
for sample, expected in [(openings, 1 + b / k2),
                         (lifetimes, (k1 + k2 + b) / (k1 * k2))]:
    assert abs(sample.mean() - expected) < 5 * sample.std() / np.sqrt(n_mol)


# Local order in ligand and apparent activation energy, from the exact slow mode
def order_numeric(p, h=1e-3):
    up, down = (slow_rate(k1, b * p * np.exp(s * h), k2) for s in (1, -1))
    return np.log(up / down) / (2 * h)


def activation_numeric(p, h=0.1):
    logs = []
    for T in (T0 + h, T0 - h):
        q1, q2, c = rates(T)
        logs.append(np.log(slow_rate(q1, c * p, q2)))
    return KB * T0 ** 2 * (logs[0] - logs[1]) / (2 * h)


def activation_formula(p):
    x = p / p_star
    return E1 + x / (1 + x) * (E2 + kT)


for p in [0.1, p_star, 9 * p_star, 10.0]:
    x = p / p_star
    assert abs(order_numeric(p) + x / (1 + x)) < 1e-4
    assert abs(activation_numeric(p) - activation_formula(p)) < 1e-3


# Ligand released by the precursor: half-time formula against the full equations
def half_time(p_added, p_prec):
    return ((1 + (p_added + p_prec) / p_star) * np.log(2)
            - p_prec / (2 * p_star)) / k1


def full_equations(t, y):
    precursor, intermediate, ligand = y
    opening, recapture = k1 * precursor, b * ligand * intermediate
    return [recapture - opening, opening - recapture - k2 * intermediate,
            opening - recapture]


for p_added, p_prec in [(0.0, P_PREC), (0.0, 5.0), (10.0, P_PREC)]:
    sol = solve_ivp(full_equations, (0, half_time(p_added, p_prec)),
                    [p_prec, 0.0, p_added], method="Radau", rtol=1e-8,
                    atol=1e-13)
    assert sol.success
    P_end, I_end, L_end = sol.y[:, -1]
    assert abs(P_end / p_prec - 0.5) < 1e-4
    assert abs(I_end / P_end * (b * L_end + k2) / k1 - 1) < 1e-3


# Pressure fall-off: Kassel model with s effective oscillators
def kassel_fraction(A, E, s, collision_rate):
    B = E / kT

    def integrand(y):                 # y = total energy / kT, above threshold
        if y <= B:
            return 0.0
        k_energy = A * ((y - B) / y) ** (s - 1)
        weight = np.exp((s - 1) * np.log(y) - y - gammaln(s) + B)
        return k_energy / A * weight / (1 + k_energy / collision_rate)
    return quad(integrand, B, B + 150, epsabs=0, epsrel=1e-9, limit=300)[0]


S_OSC, DIAM, EFFIC = 25, 0.6, 0.2     # oscillators, nm, energy-transfer efficiency
M_GAS, M_PREC = 28.0, 300.0           # atomic mass units
mu = M_GAS * M_PREC / (M_GAS + M_PREC) * const.atomic_mass
n_gas = P_TOTAL * TORR / (const.k * T0)
speed = np.sqrt(8 * const.k * T0 / (np.pi * mu))
omega = EFFIC * n_gas * np.pi * (DIAM * 1e-9) ** 2 * speed
assert abs(kassel_fraction(A1, E1, S_OSC, 1e30) - 1) < 1e-6
f1 = kassel_fraction(A1, E1, S_OSC, omega)
f2 = kassel_fraction(A2, E2, S_OSC, omega)

# Hydrogen tunnelling, wall transport, direct channel
H_NU = 0.12                           # eV, barrier-frequency quantum
wigner = 1 + (H_NU / kT) ** 2 / 24
diffusion = (3 / (8 * n_gas * (DIAM * 1e-9) ** 2)
             * np.sqrt(const.k * T0 / (2 * np.pi * mu)))      # m^2/s
GAP = 10.0                            # mm
wall_rate = np.pi ** 2 * diffusion / (GAP * 1e-3) ** 2
reach = np.sqrt(diffusion / k2) * 1e6
k_ten = steady_rate(k1, 10 * b, k2)
direct_barrier = kT * np.log(A2 / (0.1 * k_ten))

# Dissociation entropy implied by k1 and recapture, standard pressure 1 bar
p_equil = k1 / b
entropy = ((E1 + kT) + kT * np.log(p_equil * TORR / 1e5)) / T0

print(f"temperature {T0:.0f} K, kT = {kT:.5f} eV")
print(f"total pressure {P_TOTAL:.0f} Torr, precursor {P_PREC} Torr")
print(f"ligand loss: A1 = {A1:.0e} 1/s, E1 = {E1} eV")
print(f"forward step: A2 = {A2:.0e} 1/s, E2 = {E2} eV")
print(f"recapture coefficient kr = {K_REC:.0e} nm^3/s")
print(f"ligand density at 1 Torr = {b / K_REC:.4e} nm^-3")
print(f"k1 = {k1:.4f} 1/s")
print(f"k2 = {k2:.4e} 1/s")
print(f"recapture rate per Torr b = {b:.4e} 1/(s Torr)")
print(f"crossover p* = {p_star:.4f} Torr = {p_star * TORR:.2f} Pa")
print(f"crossover density L* = {k2 / K_REC:.4e} nm^-3")
print(f"pressure for order -0.9 = {9 * p_star:.3f} Torr")
print(f"largest steady-state error k1/(4 k2) = {k1 / (4 * k2):.2e}")
print(f"I/P without ligand = {k1 / k2:.2e}")
print(f"start-up time constant without ligand = {1e6 / k2:.2f} microseconds")
print("ligand/Torr  x  k_eff/(1/s)  order  openings  E_app/eV")
for p in [0.0, 0.1, p_star, 1.0, 9 * p_star, 10.0, 20.0]:
    x = p / p_star
    print(f"{p:7.3f} {x:8.3f} {steady_rate(k1, b * p, k2):9.5f}"
          f" {-x / (1 + x):7.3f} {1 + x:8.3f} {activation_formula(p):7.3f}")
double_low = steady_rate(k1, 0.1 * b, k2) / steady_rate(k1, 0.05 * b, k2)
double_high = steady_rate(k1, 20 * b, k2) / k_ten
print(f"rate ratio on doubling ligand, 0.05 to 0.1 Torr = {double_low:.3f}")
print(f"rate ratio on doubling ligand, 10 to 20 Torr = {double_high:.3f}")
print(f"simulated mean openings at 1 Torr = {openings.mean():.3f}")
print(f"simulated mean lifetime at 1 Torr = {lifetimes.mean():.3f} s")
print(f"formula mean lifetime at 1 Torr = {(k1 + k2 + b) / (k1 * k2):.3f} s")
for T in (450.0, 550.0):
    q1, q2, c = rates(T)
    print(f"at {T:.0f} K: k1 = {q1:.4f} 1/s, p* = {q2 / c:.4f} Torr")
print(f"half-time ln2/k1 = {np.log(2) / k1:.4f} s")
print(f"half-time, 0.01 Torr precursor alone = {half_time(0, P_PREC):.4f} s")
print(f"half-time, 5 Torr precursor alone = {half_time(0, 5.0):.3f} s")
print(f"half-time, 0.01 Torr + 10 Torr ligand = {half_time(10, P_PREC):.2f} s")
print(f"k1 = 50 k2, no ligand: steady-state/exact = {fail_ratio:.1f}")
print(f"k1 = 50 k2, kr[L] = 5000 k2: steady-state/exact = {good_ratio:.4f}")
print(f"implied dissociation entropy = {1000 * entropy:.3f} meV/K")
print(f"fall-off inputs: {S_OSC} oscillators, {DIAM} nm, efficiency {EFFIC}")
print(f"molecular masses: gas {M_GAS:.0f} u, precursor {M_PREC:.0f} u")
print(f"effective collision rate = {omega:.2e} 1/s")
print(f"fall-off factors: k1 {f1:.3f}, k2 {f2:.3f}")
print(f"tunnelling factor on k2 for {H_NU} eV quantum = {wigner:.3f}")
print(f"p* factor from fall-off and tunnelling = {f2 * wigner / f1:.3f}")
print(f"released ligand at full conversion / p* = {P_PREC / p_star:.4f}")
print(f"diffusion coefficient = {diffusion * 1e6:.1f} mm^2/s")
print(f"wall transport rate, {GAP:.0f} mm gap = {wall_rate:.2f} 1/s")
print(f"wall rate / k2 = {wall_rate / k2:.2e}, / k1 = {wall_rate / k1:.1f}")
print(f"intermediate travel length, no ligand = {reach:.1f} micrometres")
print(f"direct barrier adding 10% to rate at 10 Torr = {direct_barrier:.3f} eV")
print("verified")
```

It prints:

```
temperature 500 K, kT = 0.04309 eV
total pressure 100 Torr, precursor 0.01 Torr
ligand loss: A1 = 1e+15 1/s, E1 = 1.5 eV
forward step: A2 = 1e+13 1/s, E2 = 0.8 eV
recapture coefficient kr = 1e+10 nm^3/s
ligand density at 1 Torr = 1.9313e-05 nm^-3
k1 = 0.7597 1/s
k2 = 8.6368e+04 1/s
recapture rate per Torr b = 1.9313e+05 1/(s Torr)
crossover p* = 0.4472 Torr = 59.62 Pa
crossover density L* = 8.6368e-06 nm^-3
pressure for order -0.9 = 4.025 Torr
largest steady-state error k1/(4 k2) = 2.20e-06
I/P without ligand = 8.80e-06
start-up time constant without ligand = 11.58 microseconds
ligand/Torr  x  k_eff/(1/s)  order  openings  E_app/eV
  0.000    0.000   0.75974  -0.000    1.000   1.500
  0.100    0.224   0.62090  -0.183    1.224   1.654
  0.447    1.000   0.37987  -0.500    2.000   1.922
  1.000    2.236   0.23477  -0.691    3.236   2.083
  4.025    9.000   0.07597  -0.900   10.000   2.259
 10.000   22.361   0.03252  -0.957   23.361   2.307
 20.000   44.722   0.01662  -0.978   45.722   2.325
rate ratio on doubling ligand, 0.05 to 0.1 Torr = 0.909
rate ratio on doubling ligand, 10 to 20 Torr = 0.511
simulated mean openings at 1 Torr = 3.219
simulated mean lifetime at 1 Torr = 4.235 s
formula mean lifetime at 1 Torr = 4.260 s
at 450 K: k1 = 0.0159 1/s, p* = 0.0511 Torr
at 550 K: k1 = 17.9949 1/s, p* = 2.6605 Torr
half-time ln2/k1 = 0.9123 s
half-time, 0.01 Torr precursor alone = 0.9180 s
half-time, 5 Torr precursor alone = 3.755 s
half-time, 0.01 Torr + 10 Torr ligand = 21.32 s
k1 = 50 k2, no ligand: steady-state/exact = 50.0
k1 = 50 k2, kr[L] = 5000 k2: steady-state/exact = 1.0100
implied dissociation entropy = 1.443 meV/K
fall-off inputs: 25 oscillators, 0.6 nm, efficiency 0.2
molecular masses: gas 28 u, precursor 300 u
effective collision rate = 2.81e+08 1/s
fall-off factors: k1 0.975, k2 0.881
tunnelling factor on k2 for 0.12 eV quantum = 1.323
p* factor from fall-off and tunnelling = 1.196
released ligand at full conversion / p* = 0.0224
diffusion coefficient = 86.7 mm^2/s
wall transport rate, 10 mm gap = 8.56 1/s
wall rate / k2 = 9.91e-05, / k1 = 11.3
intermediate travel length, no ligand = 31.7 micrometres
direct barrier adding 10% to rate at 10 Torr = 1.537 eV
verified
```
